# Configurational Stress of a Learned Many-Body Potential in a Periodic Cell: a program that tests the result

```python
"""
Configurational stress of a many-body learned potential in a periodic cell.

Result under test: for E = sum_i eps_i(neighbour vectors d of atom i),
    W_ab = dE/d(strain_ab) = sum over pairs g_a d_b,   stress = W / volume,
where g = d eps_i / d d.  Each d runs from atom i to atom j or to an image of j.
The sum -sum_k F_k r_k over wrapped positions lacks the cell term sum g_a R_b,
where R is the lattice vector contained in d.
Lengths in nm, energies in eV; rows of 'cell' are the lattice vectors.
The potential is trained on a point-charge plus repulsion reference model.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.special import erfc

E_CHARGE = const.e
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
GPA = const.e * 1e18                                         # GPa per eV/nm^3
KB = const.k / const.e                                       # eV/K
EYE = np.eye(3)


def integer_grid(m):
    return np.array(list(itertools.product(range(-m, m + 1), repeat=3)))


IMAGES_NEAR, IMAGES_REF, WAVES = integer_grid(3), integer_grid(2), integer_grid(5)
WAVES = WAVES[np.any(WAVES != 0, axis=1)]


def derivative(function, step=1e-4):
    """Fourth-order central difference at zero."""
    return (8 * (function(step) - function(-step))
            - function(2 * step) + function(-2 * step)) / (12 * step)


def unit_strain(a, b):
    m = np.zeros((3, 3))
    m[a, b] = 1.0
    return m


# ---------------- structure: fluorite sites, half the oxygens displaced ----------
CELL0 = np.diag([0.52, 0.50, 0.51])
HF = [[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]]
OX = list(itertools.product([.25, .75], repeat=3))
FRAC = np.array(HF + OX, dtype=float)
SPECIES = np.array([0] * 4 + [1] * 8)                        # 0 = Hf, 1 = O
POLAR_SHIFT = 0.04
PATTERN = np.zeros((12, 3))
PATTERN[(SPECIES == 1) & (FRAC[:, 0] < .5), 2] = POLAR_SHIFT

# ---------------- reference model: Ewald point charges and repulsion -------------
Q_HF, Q_O = 2.4, -1.2
A_OO, RHO = 500.0, 0.03
CHARGE = np.where(SPECIES == 0, Q_HF, Q_O)


def reference(cell, pos, a_hfo, alpha=5.0):
    """Energy and forces of the reference model; alpha is the Ewald splitting."""
    d = (pos[None, :] - pos[:, None])[None] + (IMAGES_REF @ cell)[:, None, None]
    r = np.sqrt((d ** 2).sum(-1))
    zero_image = int(np.where(np.all(IMAGES_REF == 0, axis=1))[0][0])
    r[zero_image, np.arange(12), np.arange(12)] = np.inf
    qq = COULOMB * np.outer(CHARGE, CHARGE)
    amp = np.array([[0.0, a_hfo], [a_hfo, A_OO]])[SPECIES[:, None], SPECIES[None, :]]
    screened, repulsion = erfc(alpha * r) / r, amp * np.exp(-r / RHO)
    energy = 0.5 * (qq * screened + repulsion).sum()
    slope = -qq * (screened / r + 2 * alpha / np.sqrt(np.pi)
                   * np.exp(-(alpha * r) ** 2) / r) - repulsion / RHO
    forces = np.einsum('nij,nijc->ic', slope / r, d)
    volume = abs(np.linalg.det(cell))
    k = WAVES @ (2 * np.pi * np.linalg.inv(cell).T)
    k2 = (k ** 2).sum(1)
    weight = np.exp(-k2 / (4 * alpha ** 2)) / k2
    phase = np.exp(1j * k @ pos.T)
    structure = phase @ CHARGE
    energy += COULOMB * 2 * np.pi / volume * (weight * abs(structure) ** 2).sum()
    energy -= COULOMB * alpha / np.sqrt(np.pi) * (CHARGE ** 2).sum()
    imag = np.imag(np.conj(structure)[:, None] * phase) * weight[:, None]
    forces += COULOMB * 4 * np.pi / volume * CHARGE[:, None] * (imag.T @ k)
    return energy, forces


def isotropic_slope(a_hfo):
    pos = FRAC @ CELL0 + PATTERN
    return derivative(lambda s: reference(CELL0 * (1 + s), pos * (1 + s), a_hfo)[0])


# The energy is linear in the Hf-O amplitude, so zero mean pressure fixes it.
slope0, slope1 = isotropic_slope(0.0), isotropic_slope(1000.0)
A_HFO = -1000.0 * slope0 / (slope1 - slope0)
assert A_HFO > 0
assert abs(isotropic_slope(A_HFO)) < 1e-4

# ---------------- learned potential: moments, linear layer and tanh layer --------
CUTOFF, WIDTH = 0.60, 0.06
CENTRES = np.linspace(0.18, 0.50, 6)
K = len(CENTRES)
N_DESC, N_HIDDEN = 6 * K, 24
N_FEAT = 1 + N_DESC + N_HIDDEN
rng = np.random.default_rng(7)
W_HIDDEN = rng.normal(size=(N_DESC, N_HIDDEN)) / np.sqrt(N_DESC)
B_HIDDEN = rng.normal(size=N_HIDDEN) * 0.5


def neighbours(cell, pos):
    d = (pos[None, :] - pos[:, None])[None] + (IMAGES_NEAR @ cell)[:, None, None]
    r2 = (d ** 2).sum(-1)
    n, i, j = np.where((r2 < CUTOFF ** 2) & (r2 > 1e-12))
    return i, j, d[n, i, j], IMAGES_NEAR[n]


def descriptors(cell, pos, species, gradient=True):
    """Rotation-invariant moments per atom and their neighbour-vector gradients."""
    i, j, d, n = neighbours(cell, pos)
    count, p, t = len(pos), np.arange(len(i)), species[j]
    r = np.sqrt((d ** 2).sum(1))
    u = d / r[:, None]
    x2 = (r / CUTOFF) ** 2
    gauss = np.exp(-0.5 * ((r[:, None] - CENTRES) / WIDTH) ** 2)
    radial = gauss * ((1 - x2) ** 3)[:, None]
    collect = np.zeros((2 * count, len(i)))
    collect[2 * i + t, p] = 1.0
    first = radial[:, :, None] * u[:, None, :]
    second = first[:, :, :, None] * u[:, None, None, :]
    m0 = (collect @ radial).reshape(count, 2, K)
    m1 = (collect @ first.reshape(len(i), -1)).reshape(count, 2, K, 3)
    m2 = (collect @ second.reshape(len(i), -1)).reshape(count, 2, K, 3, 3)
    desc = np.stack([m0, (m1 ** 2).sum(-1), (m2 ** 2).sum((-1, -2))], axis=1)
    desc = desc.reshape(count, N_DESC)
    if not gradient:
        return desc
    d_radial = (gauss * (-6 * r / CUTOFF ** 2 * (1 - x2) ** 2)[:, None]
                - radial * (r[:, None] - CENTRES) / WIDTH ** 2)
    uu, ratio = u[:, None, :], (radial / r[:, None])[:, :, None]
    a1, a2 = m1[i, t], m2[i, t]
    along1 = np.einsum('pkc,pc->pk', a1, u)
    vec2 = np.einsum('pkab,pb->pka', a2, u)
    along2 = np.einsum('pka,pa->pk', vec2, u)
    grad = np.zeros((len(i), 3, 2, K, 3))
    grad[p, 0, t] = d_radial[:, :, None] * uu
    grad[p, 1, t] = 2 * ((along1 * d_radial)[:, :, None] * uu
                         + ratio * (a1 - along1[:, :, None] * uu))
    grad[p, 2, t] = 2 * ((along2 * d_radial)[:, :, None] * uu
                         + 2 * ratio * (vec2 - along2[:, :, None] * uu))
    return desc, grad.reshape(len(i), N_DESC, 3), i, j, d, n


def features(cell, pos, species, gradient=True):
    """Summed energy features and their gradients for every neighbour vector."""
    out = descriptors(cell, pos, species, gradient)
    desc = out[0] if gradient else out
    x = (desc - MEAN[species]) / SCALE[species]
    z = np.tanh(x @ W_HIDDEN + B_HIDDEN)
    phi = np.hstack([np.ones((len(pos), 1)), x, z])
    total = np.array([phi[species == s].sum(0) for s in (0, 1)]).ravel()
    if not gradient:
        return total
    _, grad, i, j, d, n = out
    gx = grad / SCALE[species[i]][:, :, None]
    gz = np.einsum('pfc,fh->phc', gx, W_HIDDEN, optimize=True)
    gz = gz * (1 - z[i] ** 2)[:, :, None]
    pair = np.zeros((len(i), 2, N_FEAT, 3))
    pair[np.arange(len(i)), species[i]] = np.concatenate(
        [np.zeros((len(i), 1, 3)), gx, gz], axis=1)
    return total, pair.reshape(len(i), 2 * N_FEAT, 3), i, j, d, n


def random_configuration(generator):
    e = generator.uniform(-0.03, 0.03, (3, 3))
    deform = EYE + 0.5 * (e + e.T)
    pos = (FRAC @ CELL0 + generator.uniform(-1.2, 1.2) * PATTERN
           + generator.normal(size=(12, 3)) * 0.006)
    return CELL0 @ deform.T, pos @ deform.T


N_TRAIN, N_HELD = 80, 10
train = [random_configuration(rng) for _ in range(N_TRAIN)]
held = [random_configuration(rng) for _ in range(N_HELD)]
sample = np.array([descriptors(c, p, SPECIES, False) for c, p in train])
MEAN = np.array([sample[:, SPECIES == s].mean((0, 1)) for s in (0, 1)])
SCALE = np.array([sample[:, SPECIES == s].std((0, 1)) for s in (0, 1)]) + 0.01

rows, targets, ENERGY_WEIGHT = [], [], 10.0
for c, p in train:
    total, pair, i, j, d, n = features(c, p, SPECIES)
    incidence = np.zeros((12, len(i)))
    np.add.at(incidence, (i, np.arange(len(i))), 1.0)
    np.add.at(incidence, (j, np.arange(len(i))), -1.0)
    force_rows = (incidence @ pair.reshape(len(i), -1)).reshape(12, -1, 3)
    e_ref, f_ref = reference(c, p, A_HFO)
    rows += [ENERGY_WEIGHT * total[None], force_rows.transpose(0, 2, 1).reshape(36, -1)]
    targets += [[ENERGY_WEIGHT * e_ref], f_ref.ravel()]
rows.append(0.1 * np.eye(2 * N_FEAT))                        # ridge penalty
targets.append(np.zeros(2 * N_FEAT))
COEF = np.linalg.lstsq(np.vstack(rows), np.concatenate(targets), rcond=None)[0]


def energy(cell, pos, species=SPECIES):
    return features(cell, pos, species, False) @ COEF


def evaluate(cell, pos, species=SPECIES):
    total, pair, i, j, d, n = features(cell, pos, species)
    g = np.einsum('pfc,f->pc', pair, COEF)
    forces = np.zeros_like(pos)
    np.add.at(forces, i, g)
    np.subtract.at(forces, j, g)
    return dict(E=total @ COEF, F=forces, W=g.T @ d, cell_term=g.T @ (n @ cell),
                g=g, d=d, i=i, j=j)


# ---------------- example: 1 % in-plane strain and one displaced snapshot --------
IN_PLANE, RMS_DISP = 0.01, 0.005
film = np.diag([1 + IN_PLANE, 1 + IN_PLANE, 1.0])
cell = CELL0 @ film
pos = (FRAC @ CELL0 + PATTERN + rng.normal(size=(12, 3)) * RMS_DISP) @ film
fraction = pos @ np.linalg.inv(cell)
pos_a = (fraction % 1.0) @ cell                              # wrapped to 0..1
pos_b = ((fraction + 0.5) % 1.0 - 0.5) @ cell                # wrapped to -1/2..1/2
volume = abs(np.linalg.det(cell))
res, res_b = evaluate(cell, pos_a), evaluate(cell, pos_b)
W = res['W']

# Reference model: splitting independence and force as energy derivative.
assert abs(reference(cell, pos, A_HFO)[0] - reference(cell, pos, A_HFO, 6.0)[0]) < 1e-6


def moved(atom, axis, s):
    q = pos_a.copy()
    q[atom, axis] += s
    return q


f_ref = reference(cell, pos_a, A_HFO)[1]
for atom, axis in [(1, 0), (6, 2)]:
    fd = -derivative(lambda s: reference(cell, moved(atom, axis, s), A_HFO)[0], 1e-5)
    assert abs(fd - f_ref[atom, axis]) < 1e-3

# Learned forces against energy differences.
for atom in (0, 5):
    for axis in range(3):
        fd = -derivative(lambda s: energy(cell, moved(atom, axis, s)), 2e-5)
        assert abs(fd - res['F'][atom, axis]) < 1e-4
assert np.abs(res['F'].sum(0)).max() < 1e-8

# Neighbour-vector strain derivative and cell term against energy differences.
W_fd, cell_fd = np.zeros((3, 3)), np.zeros((3, 3))
for a in range(3):
    for b in range(3):
        m = unit_strain(a, b)
        W_fd[a, b] = derivative(
            lambda s: energy(cell @ (EYE + s * m).T, pos_a @ (EYE + s * m).T))
        cell_fd[a, b] = derivative(lambda s: energy(cell @ (EYE + s * m).T, pos_a))
assert np.abs(W - W_fd).max() < 2e-5
assert np.abs(res['cell_term'] - cell_fd).max() < 2e-5

# Wrapping: the neighbour form is unchanged, the position-force sum is not.
naive_a = -res['F'].T @ pos_a
naive_b = -res_b['F'].T @ pos_b
assert np.abs(res_b['W'] - W).max() < 1e-7
assert np.abs(naive_a - naive_b).max() > 0.1
assert np.abs(naive_a - W_fd).max() > 0.1 and np.abs(naive_b - W_fd).max() > 0.1
assert np.abs(naive_a + cell_fd - W_fd).max() < 5e-5

# Symmetry holds for each centre although single pairs are not central.
centre = np.zeros((12, 3, 3))
np.add.at(centre, res['i'], res['g'][:, :, None] * res['d'][:, None, :])
asymmetry = np.abs(centre - centre.transpose(0, 2, 1)).max()
pair_torque = np.linalg.norm(np.cross(res['g'], res['d']), axis=1).max()
assert asymmetry < 1e-7 and pair_torque > 1e-3

# A doubled cell must have the same stress.
double = cell.copy()
double[0] *= 2
W2 = evaluate(double, np.vstack([pos_a, pos_a + cell[0]]), np.tile(SPECIES, 2))['W']
assert np.abs(W2 - 2 * W).max() < 1e-7

# Centrosymmetric crystal: no forces, yet a stress.
sym = evaluate(cell, FRAC @ cell)
sym_force = np.abs(sym['F']).max()
assert sym_force < 1e-7 and np.abs(sym['W']).max() > 0.1

# Self-image pairs: absent from forces, present in the stress.
own = res['i'] == res['j']
W_own = res['g'][own].T @ res['d'][own]
assert own.sum() > 0 and np.abs(W_own).max() > 1e-6

# Free energy of one oxygen coordinate in a window that deforms with the cell.
T_ROOM, T_USE = 300.0, 358.15
kT = KB * T_ROOM
offsets = np.linspace(-0.02, 0.02, 41)
e_shift = res['E']
zz = unit_strain(2, 2)


def free_energy(s):
    f = (EYE + s * zz).T
    places = [moved(5, 2, o) @ f for o in offsets]
    e = np.array([energy(cell @ f, q) for q in places])
    z = np.array([q[5, 2] for q in places])
    return -kT * np.log(simpson(np.exp(-(e - e_shift) / kT), x=z))


runs = [evaluate(cell, moved(5, 2, o)) for o in offsets]
boltz = np.exp(-(np.array([q['E'] for q in runs]) - e_shift) / kT)
w_zz = np.array([q['W'][2, 2] for q in runs])
mean_w = simpson(boltz * w_zz, x=offsets) / simpson(boltz, x=offsets)
free_slope = derivative(free_energy)
assert abs(free_slope - (mean_w - kT)) < 1e-4

# ---------------- accuracy of the learned model and neglected effects ------------


def reference_normal(c, p):
    return np.array([derivative(lambda s: reference(
        c @ (EYE + s * unit_strain(a, a)), p @ (EYE + s * unit_strain(a, a)),
        A_HFO)[0]) for a in range(3)]) / abs(np.linalg.det(c)) * GPA


force_error, force_size, stress_error = [], [], []
for c, p in held:
    out, f = evaluate(c, p), reference(c, p, A_HFO)[1]
    force_error.append(out['F'] - f)
    force_size.append(f)
    stress_error.append(np.diag(out['W']) / abs(np.linalg.det(c)) * GPA
                        - reference_normal(c, p))
force_rms = np.sqrt(np.mean(np.square(force_error)))
force_scale = np.sqrt(np.mean(np.square(force_size)))
stress_rms = np.sqrt(np.mean(np.square(stress_error)))
assert force_rms < 0.3 * force_scale

N_SNAP = 20
snapshots = []
for _ in range(N_SNAP):
    q = (FRAC @ CELL0 + PATTERN + rng.normal(size=(12, 3)) * RMS_DISP) @ film
    snapshots.append(evaluate(cell, q)['W'][2, 2] / volume * GPA)
kinetic = [12 * KB * t / volume * GPA for t in (T_ROOM, T_USE)]
PHONON = 0.05
x_q = PHONON / (2 * kT)
quantum_extra = kinetic[0] * (x_q / np.tanh(x_q) - 1)
polarization = abs((CHARGE[:, None] * PATTERN).sum(0)[2]) / volume * E_CHARGE * 1e18
FIELD = 2.0                                                  # MV/cm
field_work = polarization * FIELD * 1e8 * 1e-9


def show(label, tensor):
    s = tensor / volume * GPA
    v = [s[0, 0], s[1, 1], s[2, 2], s[1, 2], s[0, 2], s[0, 1]]
    print(label + ' (GPa): ' + ' '.join(f'{q:.3f}' for q in v))


print('unstrained cell edges (nm):', *np.diag(CELL0))
print(f'in-plane strain: {100 * IN_PLANE:.1f} %; polar O shift: {POLAR_SHIFT} nm')
print(f'rms random displacement per component: {RMS_DISP} nm')
print(f'reference charges Hf, O (e): {Q_HF} {Q_O}')
print(f'reference repulsion A_HfO, A_OO (eV): {A_HFO:.1f} {A_OO:.1f}; range {RHO} nm')
print(f'cutoff: {CUTOFF} nm; training cells: {N_TRAIN}; held-out cells: {N_HELD}')
print(f'trained coefficients: {len(COEF)}')
print(f'volume: {volume:.5f} nm^3; 1 eV/nm^3 = {GPA:.5f} GPa')
print(f'neighbour vectors: {len(res["i"])}; of these self-images: {own.sum()}')
print('tensor order below: xx yy zz yz xz xy')
show('stress from neighbour vectors', W)
show('stress from energy differences', W_fd)
show('wrapped sum, atoms in 0..1', naive_a)
show('wrapped sum, atoms in -1/2..1/2', naive_b)
show('missing cell term, atoms in 0..1', res['cell_term'])
show('missing cell term, atoms in -1/2..1/2', res_b['cell_term'])
show('self-image part of stress', W_own)
show('stress of centrosymmetric crystal', sym['W'])
print(f'largest force there: {sym_force:.1e} eV/nm')
print(f'pressure of snapshot: {-np.trace(W) / (3 * volume) * GPA:.3f} GPa')
print(f'largest W difference, formula vs energy: {np.abs(W - W_fd).max():.1e} eV')
print(f'largest |g x d| of one pair: {pair_torque:.3f} eV')
print(f'largest per-centre asymmetry: {asymmetry:.1e} eV')
print(f'free-energy strain slope, one coordinate: {free_slope:.5f} eV')
print(f'mean W_zz: {mean_w:.5f} eV; kT at {T_ROOM:.0f} K: {kT:.5f} eV')
print(f'held-out force error, rms: {force_rms:.3f} eV/nm')
print(f'held-out force size, rms: {force_scale:.3f} eV/nm')
print(f'held-out normal-stress error, rms: {stress_rms:.3f} GPa')
print('reference normal stress of snapshot (GPa):',
      *[f'{q:.3f}' for q in reference_normal(cell, pos_a)])
print(f'kinetic pressure at {T_ROOM:.0f} K: {kinetic[0]:.3f} GPa')
print(f'kinetic pressure at {T_USE:.2f} K: {kinetic[1]:.3f} GPa')
print(f'quantum addition to kinetic pressure at 300 K, {1000 * PHONON:.0f} meV mode: {quantum_extra:.3f} GPa')
print(f'point-charge polarization: {100 * polarization:.1f} uC/cm2')
print(f'field work density at {FIELD} MV/cm: {field_work:.4f} GPa')
print(f'zz stress over {N_SNAP} snapshots, mean: {np.mean(snapshots):.3f} GPa')
print(f'zz stress over {N_SNAP} snapshots, spread: {np.std(snapshots, ddof=1):.3f} GPa')
print('every check passed')
```

Running it gives:

```
unstrained cell edges (nm): 0.52 0.5 0.51
in-plane strain: 1.0 %; polar O shift: 0.04 nm
rms random displacement per component: 0.005 nm
reference charges Hf, O (e): 2.4 -1.2
reference repulsion A_HfO, A_OO (eV): 1046.8 500.0; range 0.03 nm
cutoff: 0.6 nm; training cells: 80; held-out cells: 10
trained coefficients: 122
volume: 0.13527 nm^3; 1 eV/nm^3 = 0.16022 GPa
neighbour vectors: 978; of these self-images: 72
tensor order below: xx yy zz yz xz xy
stress from neighbour vectors (GPa): 8.254 -4.808 0.264 -0.176 0.269 -0.417
stress from energy differences (GPa): 8.254 -4.808 0.264 -0.176 0.269 -0.417
wrapped sum, atoms in 0..1 (GPa): 1.038 2.283 -11.752 0.913 -1.140 -5.224
wrapped sum, atoms in -1/2..1/2 (GPa): -3.873 -4.216 3.844 -0.334 -0.443 2.259
missing cell term, atoms in 0..1 (GPa): 7.216 -7.091 12.016 -1.090 1.409 4.807
missing cell term, atoms in -1/2..1/2 (GPa): 12.127 -0.592 -3.580 0.158 0.712 -2.676
self-image part of stress (GPa): -4.675 -0.879 -3.003 0.007 0.006 -0.002
stress of centrosymmetric crystal (GPa): 12.991 0.518 3.316 0.000 0.000 0.000
largest force there: 8.9e-14 eV/nm
pressure of snapshot: -1.237 GPa
largest W difference, formula vs energy: 7.2e-10 eV
largest |g x d| of one pair: 0.403 eV
largest per-centre asymmetry: 6.6e-15 eV
free-energy strain slope, one coordinate: 0.16783 eV
mean W_zz: 0.19369 eV; kT at 300 K: 0.02585 eV
held-out force error, rms: 0.470 eV/nm
held-out force size, rms: 8.960 eV/nm
held-out normal-stress error, rms: 1.212 GPa
reference normal stress of snapshot (GPa): 6.548 -4.930 -0.848
kinetic pressure at 300 K: 0.367 GPa
kinetic pressure at 358.15 K: 0.439 GPa
quantum addition to kinetic pressure at 300 K, 50 meV mode: 0.108 GPa
point-charge polarization: 22.7 uC/cm2
field work density at 2.0 MV/cm: 0.0455 GPa
zz stress over 20 snapshots, mean: 0.919 GPa
zz stress over 20 snapshots, spread: 0.411 GPa
every check passed
```
